# Conditional supersymmetry and avoided crossings of a rotor in combined fields

## 1. One exponential that solves the problem

Take a rigid linear rotor with energies in units of its rotational constant $B$, and write $x=\cos\theta$:

$$H=J^2-\eta x-\zeta x^2,\qquad \zeta=\beta^2,\quad \beta>0,\quad \eta=2\beta k .$$

The $\eta$ term orients the axis and the $\zeta$ term aligns it. The number $k=\eta/(2\sqrt\zeta)$ is the index used throughout. Take $k\ge0$; reflection $x\to-x$ covers $k<0$. The projection $M$ is conserved, and $m=|M|$.

For $m=0$, $J^2f=-[(1-x^2)f']'$, where a prime on a function of $x$ means $d/dx$. Try $f=e^{\beta x}$, for which $f'=\beta f$:

$$J^2f=2\beta xf-\beta^2(1-x^2)f=(2\beta x+\beta^2x^2-\beta^2)f .$$

The first two terms cancel the interactions if $\eta=2\beta$. Thus at $k=1$ there is an eigenstate with $E=-\beta^2$. It has no node, so it is the ground state.

A weak-field check uses ordinary perturbation theory for $J=0$. The alignment term gives $-\zeta\langle x^2\rangle=-\beta^2/3$. The orientation term couples to $J=1$ with squared matrix element $\eta^2/3$ and energy denominator $-2$, giving $-\eta^2/6=-2\beta^2/3$. The sum is $-\beta^2$.

The solution needs a relation between the two interactions. The next question is what replaces it for other $m$ and for excited states.

## 2. Any $m$: a superpotential

Set $\phi=\sqrt{\sin\theta}\,\psi$. With $s=\sin\theta$, $c=\cos\theta$ and dots for $d/d\theta$,

$$s\dot\psi=s^{1/2}\dot\phi-\tfrac12cs^{-1/2}\phi,$$
$$\frac{d}{d\theta}(s\dot\psi)=s^{1/2}\ddot\phi+\tfrac12s^{1/2}\phi+\tfrac14c^2s^{-3/2}\phi ,$$

because the two terms in $\dot\phi$ cancel. Multiplying by $-s^{-1/2}$ and using $c^2=1-s^2$ gives $-d^2/d\theta^2+U_{k,m}$ with

$$U_{k,m}=\frac{m^2-\frac14}{s^2}-\frac14-2\beta kc-\beta^2c^2 .$$

Choose $W=\beta s-(m+\tfrac12)c/s$. Then

$$\dot W=\beta c+\frac{m+\frac12}{s^2},$$
$$W^2=\beta^2(1-c^2)-2\beta(m+\tfrac12)c+(m+\tfrac12)^2\Big(\frac1{s^2}-1\Big).$$

Let $E_0=m(m+1)-\beta^2$. Since $(m+\frac12)^2=m(m+1)+\frac14$, collecting terms gives

$$W^2-\dot W=U_{m+1,m}-E_0,\qquad W^2+\dot W=U_{m,m+1}-E_0 .$$

With $A=d/d\theta+W$, the two Hamiltonians are $A^\dagger A$ and $AA^\dagger$, apart from $E_0$. The equation $A\phi_0=0$ gives $\phi_0=s^{m+1/2}e^{\beta c}$, hence

$$\psi_0=\sin^m\theta\,e^{\beta\cos\theta},\qquad k=m+1,\qquad E_0=m(m+1)-\beta^2 .$$

At $\beta=0$ this is the free state $J=m$.

The partner has the values of $k$ and $m$ interchanged. To factorize it again with the same form of $W$, its index would have to be $(m+1)+1=m+2$, but it is $m$. The potential is therefore not shape-invariant under this factorization, and the chain that would solve every level does not start.

The orientation of this state follows from $G(z)=\int_{-1}^1(1-x^2)^me^{zx}dx\propto z^{-m-1/2}I_{m+1/2}(z)$, with $I_\nu$ the modified Bessel function. Because $d(z^{-\nu}I_\nu)/dz=z^{-\nu}I_{\nu+1}$,

$$\langle\cos\theta\rangle=\frac{G'(2\beta)}{G(2\beta)}=\frac{I_{m+3/2}(2\beta)}{I_{m+1/2}(2\beta)} .$$

For $m=0$ this is $\coth2\beta-1/(2\beta)$. For $m=2$, $\beta=3$ it is $0.595$, in agreement with the diagonalized state.

## 3. Several states at once

Write $\psi=gP(x)$ with $g=(1-x^2)^{m/2}e^{\beta x}$. Put $L=g'/g=\beta-mx/(1-x^2)$, so that

$$\psi'=g(P'+LP),\qquad \psi''=g[P''+2LP'+(L'+L^2)P].$$

In $-(1-x^2)\psi''+2x\psi'+m^2\psi/(1-x^2)$, the coefficient of $P'$ is $-2\beta(1-x^2)+2(m+1)x$. The coefficient of $P$ is

$$-(1-x^2)(L'+L^2)+2xL+\frac{m^2}{1-x^2}$$
$$=m(m+1)-\beta^2+\beta^2x^2+2\beta(m+1)x .$$

Here $L'=-m(1+x^2)/(1-x^2)^2$ was used; the fractions combine to $m(m+1)$. Adding the interactions removes $x^2$:

$$T_{k,m}P=-(1-x^2)P''-2\beta(1-x^2)P'+2(m+1)xP'$$
$$\qquad+[m(m+1)-\beta^2-2\beta(k-m-1)x]P=EP .$$

For a polynomial of degree $n$, the coefficient of $x^{n+1}$ is $2\beta(n-k+m+1)$. It must vanish, so $k=m+n+1$. Let $N=k-m\ge1$ be an integer. Then $T_{k,m}$ maps the polynomials of degree below $N$ into themselves.

In Section 2, $\phi=\phi_0P$ gives $A\phi=\phi_0\dot P=-s\phi_0P'$. Supersymmetry thus differentiates the factor $P$ once, whether or not it is a polynomial. Now differentiate $T_{k,m}P$ $N$ times and set $Q=P^{(N)}$. The product rule gives, term by term,

- $-(1-x^2)P''\to-(1-x^2)Q''+2NxQ'+N(N-1)Q$;
- $-2\beta(1-x^2)P'\to-2\beta(1-x^2)Q'+4\beta NxQ+2\beta N(N-1)P^{(N-1)}$;
- $2(m+1)xP'\to2(m+1)xQ'+2(m+1)NQ$;
- $-2\beta(N-1)xP\to-2\beta(N-1)xQ-2\beta N(N-1)P^{(N-1)}$.

The terms in $P^{(N-1)}$ cancel. The coefficient of $xQ'$ is $2(m+N+1)=2(k+1)$, that of $xQ$ is $2\beta(N+1)=-2\beta(m-k-1)$, and the constants sum to $(m+N)(m+N+1)-\beta^2=k(k+1)-\beta^2$. Hence

$$\partial_x^N\,T_{k,m}=T_{m,k}\,\partial_x^N,\qquad N=k-m .$$

This is supersymmetry of order $N$. The operator $\partial_x^N$ annihilates the $N$-dimensional polynomial space and carries everything else to the rotor with $k$ and $m$ interchanged.

## 4. Nothing is missing

At $x=\pm1$ the equation for $P$ has exponents $0$ and $-m$. An acceptable state takes the regular solution at both ends (for $m=0$ the other is logarithmic and is excluded from the domain of $J^2$). So $P$ is entire, and each energy at fixed $m$ is nondegenerate. $T_{k,m}$ is self-adjoint with weight $g^2$, so the polynomial space has $N$ real, distinct energies $E_i$ with orthogonal eigenpolynomials $p_i$.

An eigenfunction outside this space has $Q=P^{(N)}\ne0$, which is a regular eigenfunction of $T_{m,k}$ at the same energy. Conversely, start from such a $Q$ with energy $E$ and integrate it $N$ times to get some $P$. Then $\partial_x^N(T_{k,m}-E)P=0$, so

$$(T_{k,m}-E)P=\sum_i r_ip_i .$$

Terms with $E_i\ne E$ are removed by subtracting $r_ip_i/(E_i-E)$ from $P$. If some $E_i=E$, the scalar product with $p_i$ gives $r_i=0$ by self-adjointness. Thus $P$ can be made an eigenfunction. A shared energy $E_i=E$ would then force $P\propto p_i$ by nondegeneracy, contradicting $Q\ne0$.

Therefore, for integer $k>m$,

$$\operatorname{spec}H_{k,m}=\{E_1,\dots,E_N\}\,\cup\,\operatorname{spec}H_{m,k},$$

with no common element. At $\beta=0$ the $N$ energies are $J(J+1)$ for $J=m,\dots,k-1$, the lowest ones. As $\beta$ grows they move continuously and cannot pass another level, so they remain lowest.

For $m=0$ the partner has no $\cos\theta$ interaction. All levels above the first $k$ are those of a purely aligned rotor with $|M|=k$.

## 5. The finite matrix

Let $y=1-x$, so $1-x^2=y(2-y)$ and $d/dx=-d/dy$. Acting on $y^j$,

$$(T_{k,m}-m(m+1)+\beta^2)y^j=2\beta(N-1-j)y^{j+1}$$
$$\quad+[j(j+2m+1)+2\beta(2j-N+1)]y^j-2j(j+m)y^{j-1} .$$

Put $\lambda=E-m(m+1)+\beta^2$. For $N=1$, $\lambda=0$. For $N=2$ the diagonal entries are $-2\beta$ and $2(m+1)+2\beta$, and the off-diagonal product is $-4\beta(m+1)$. The trace is $2(m+1)$ and the determinant $-4\beta^2$, so

$$E=(m+1)^2-\beta^2\pm\sqrt{(m+1)^2+4\beta^2} .$$

As $\beta\to0$ this gives $m(m+1)$ and $(m+1)(m+2)$, as it must. For $N=3$, with $a=m+1$, expanding the determinant gives

$$\lambda^3-(6a+2)\lambda^2+[4a(2a+1)-16\beta^2]\lambda+32\beta^2(a+1)=0 .$$

At $\beta=0$ its roots are $0,\,2a,\,4a+2$, the free spacings. Radicals suffice through $N=4$. For larger $N$ the states are still finite polynomials, but their energies are in general known as roots of a polynomial of degree $N$.

## 6. A molecule with round parameters

Let a static field $F$ and linearly polarized, off-resonant light of amplitude $\mathcal E$ be collinear. With dipole $\mu$ and polarizability anisotropy $\Delta\alpha$, taken equal for both fields, averaging over the light cycle gives

$$\eta=\frac{\mu F}{B},\qquad \zeta=\frac{\Delta\alpha}{B}\Big(\frac{F^2}{2}+\frac{\mathcal E^2}{4}\Big),$$

apart from a common shift. In the static field alone, $k=\mu/\sqrt{2B\Delta\alpha}$: the field strength cancels.

Choose $B=10^{-6}$ hartree, $\mu=1$ and $\Delta\alpha=20$ atomic units. The static field alone fixes $k=1/\sqrt{4\times10^{-5}}=158.11$, which is not an integer. The light adds to $\zeta$ but not to $\eta$, so it can lower $k$ from this value to a chosen one. For $\beta=k=3$ we need $\eta=18$ and $\zeta=9$, so

$$F=18\times10^{-6}\ \text{a.u.}=9.26\times10^6\ \text{V/m}.$$

The static field contributes $0.00324$ to $\zeta$. The light supplies the rest:

$$\mathcal E=\sqrt{4\times10^{-6}(9-0.00324)/20}=1.341\times10^{-3}\ \text{a.u.}$$

For $m=2$, $E=6-9=-3$. For $m=1$, $E=4-9\pm\sqrt{40}=-11.325,\ 1.325$. For $m=0$, the cubic $\lambda^3-8\lambda^2-132\lambda+576=0$ with $E=\lambda-9$ gives $-19.283,\ -5.108,\ 5.391$. The lowest is $-1.928\times10^{-5}$ hartree. Diagonalization in spherical harmonics gives the same values.

The next $m=0$ levels are $10.908,\ 17.428,\ 26.814$, and the aligned rotor with $|M|=3$ and $\eta=0$ has these same energies. The first can be estimated by hand: $J=3$, $|M|=3$ has $\langle x^2\rangle=1/9$, so first order gives $12-9/9=11$.

## 7. Two wells and one series

The potential $-2\beta kx-\beta^2x^2$ has its main well at $x=1$. At $x=-1$ its slope in $x$ is $2\beta(\beta-k)$, so a second well exists for $\beta>k$. The example above, with $\beta=k$, is on the border. Now let $\beta$ be large at fixed $k$, with $k$ any real number.

Use $z=2\beta(1-x)$ and the Laguerre polynomials $L_v^m(z)$. Rewriting $T_{k,m}$ gives

$$T_{k,m}=m(m+1)-\beta^2-2\beta(k-m-1)$$
$$\quad-4\beta[z\partial_z^2+(m+1-z)\partial_z]$$
$$\quad+z^2\partial_z^2-z^2\partial_z+2(m+1)z\partial_z+(k-m-1)z .$$

The bracket in the second line has eigenvalue $-v$ on $L_v^m$. That same equation reduces the last line to $(m+1)zL_v^{m\prime}+(k-m-1-v)zL_v^m$. Insert

$$zL_v^{m\prime}=vL_v^m-(v+m)L_{v-1}^m,$$
$$zL_v^m=-(v+1)L_{v+1}^m+(2v+m+1)L_v^m-(v+m)L_{v-1}^m .$$

The result has three terms:

$$T_{k,m}L_v^m=(v+1)(v+m+1-k)L_{v+1}^m$$
$$\qquad+D_vL_v^m+(v+m)(v-k)L_{v-1}^m .$$

With $q=2v+m+1-k$, substituting $2v=q+k-m-1$ in the diagonal gives

$$D_v=-\beta^2+2\beta q+\tfrac12(k^2+m^2-q^2-1).$$

The product of the two coefficients linking $v$ and $v+1$ is $\Pi(q+1)$, where

$$\Pi(u)=\tfrac1{16}[u^2-(k+m)^2][u^2-(k-m)^2].$$

A perturbation series for a tridiagonal matrix contains only diagonals and these products. Diagonal neighbours are $4\beta$ apart at leading order, so the second-order term is $[\Pi(q-1)-\Pi(q+1)]/(4\beta)$, and

$$E\sim D_v-\frac{q(q^2+1-k^2-m^2)}{8\beta}+O(\beta^{-2}).$$

The left well follows from $x\to-x$, that is $k\to-k$, with $q'=2v'+m+1+k$. Since $D$ and $\Pi$ are even in $k$ at given $q$, both wells have the same series $F(q)$.

The series describes true levels: its truncations are polynomials times $g$, lie in the domain of $H$, and leave a residual of the order of the first omitted terms. A self-adjoint operator has an eigenvalue within that distance. That these exhaust the low levels is taken from the usual counting of states in deep wells. For $k=0.4$, $m=1$, the largest error over four levels falls from $0.094$ to $0.021$ as $\beta$ doubles from 20 to 40, close to the factor 4 expected of a $\beta^{-2}$ remainder.

## 8. What happens at integer $k$

The two series coincide when $q=q'$, or

$$k=v-v' .$$

This holds in every order of $1/\beta$. At integer $k$ the right-well levels $v=0,\dots,k-1$ have no left partner, and from $v=k$ onward the levels form doublets, as long as they lie well below the top of the barrier, which is at energy $k^2$ for $m=0$ and, with the centrifugal term $m^2/(1-x^2)$ included, near $k^2+m^2$ for $m>0$ at large $\beta$. Higher up the splitting grows and the pairing is lost. Thus $k$ counts the unpaired levels at the bottom of the spectrum. Of these, $k-m$ are algebraic when $k>m$.

The curves of equal $m$ do not cross, because their energies are nondegenerate. They avoid each other. Near $k=n$, with $\delta=k-n$, the two series differ by $4\beta|\delta|$ at leading order. In a two-level description with gap $\Delta$ at $\delta=0$, the separation is $\sqrt{(4\beta\delta)^2+\Delta^2}$.

To find $\Delta$, normalize the well functions $\psi_R,\psi_L$ in $dx$. At integer $k$ take $\psi_\pm=(\psi_R\pm\psi_L)/\sqrt2$. Multiply the equation of $\psi_+$ by $\psi_R$, subtract the reverse product, and integrate from an interior point to $x=1$. The derivative terms leave a boundary value, and the overlap of $\psi_+$ with $\psi_R$ on this side is $1/\sqrt2$ up to exponentially small terms. Their ratio is the shift of $\psi_+$ from the single-well energy, $(1-x^2)(\psi_R\psi_L'-\psi_R'\psi_L)$. The shift of $\psi_-$ is the opposite, so the gap is twice its size:

$$\Delta=2(1-x^2)|\psi_R'\psi_L-\psi_R\psi_L'| .$$

Between the wells, keep the terms of order $\beta$ in the equation for $P$:

$$\frac{P'}P=-\frac{q+(k-m-1)x}{1-x^2}=-\frac v{1-x}-\frac{v'+m+1}{1+x} .$$

Thus $P\propto(1-x)^v(1+x)^{-v'-m-1}$. Matching to $L_v^m(z)\to(-z)^v/v!$ gives, up to sign,

$$\psi_R=N_R(1-x^2)^{m/2}e^{-\beta(1-x)}$$
$$\quad\times\frac{[2\beta(1-x)]^v}{v!}\Big(\frac2{1+x}\Big)^{v'+m+1},$$

with $N_R^2=(2\beta)^{m+1}v!/[2^m(v+m)!]$ from the Laguerre norm. The left function follows by exchanging $v\leftrightarrow v'$ and $x\to-x$. In the product, the powers of $1\pm x$ combine to $1/(1-x^2)$, which cancels the prefactor, so the matching point drops out. The exponentials give $e^{-2\beta}$, and the difference of logarithmic derivatives is $2\beta$ at leading order. Collecting powers,

$$\Delta\simeq\frac{2(4\beta)^{v+v'+m+2}e^{-2\beta}}{\sqrt{v!\,v'!\,(v+m)!\,(v'+m)!}},\qquad k=v-v' .$$

For $k=1$, $m=0$, $v=1$, $v'=0$ and $\beta=40$ this is $2(160)^3e^{-80}=1.48\times10^{-28}$; diagonalization gives $1.39\times10^{-28}$. The ratios of computed gap to law at $\beta=10,20,40$ are $0.754,\ 0.876,\ 0.938$. Their distance from 1 halves at each doubling, as for a correction of relative order $1/\beta$. Extrapolation gives $0.9998$, and $0.9995$ for $m=1$.

At $\beta=10$ the first $m=0$ gap is smallest at $k=1.0000000$, where it is $1.99\times10^{-4}$. At $k=1.2$ it is $7.13$. The series explains this size: with mean $q=2$ and $q'-q=0.4$, the first two orders give $(2\beta-q)\times0.4=7.2$.

The minimum need not sit exactly at an integer, since $\Delta$ itself varies with $k$. Minimizing the two-level expression gives a shift $-\Delta\,\partial_k\Delta/(16\beta^2)$, exponentially small. For $m=1$, $k=2$, the gap is $0.0469$, and $\Delta^2/(16\beta^2)=1.4\times10^{-6}$ sets the scale for a logarithmic slope of order one. The minimum found is at $k=2.0000012$.

## 9. Levels that do cross

Different $m$ are not coupled, so their levels can cross. For two levels in opposite wells, equality of the leading terms requires $k=v-v'+(m-m')/2$, with unprimed labels for the right well. This may be a half-integer. Even when it is an integer, the term $m^2/2$ in $D_v$ moves the crossing.

Take $m=0$, $v=2$ on the right and $m'=2$, $v'=0$ on the left. With $k=1+\delta$, their $q$ values are $4-\delta$ and $4+\delta$. The difference of the two diagonals is

$$-4\beta\delta+8\delta-2=0,\qquad \delta=-\frac1{2\beta-4} .$$

At $\beta=10$ this predicts $k=0.9375$. The next term of the series gives $0.9287$, and diagonalization gives $0.9234$. This true crossing approaches $k=1$ only as $1/\beta$, whereas the equal-$m$ avoided crossing is already there up to an exponentially small shift.

The numerical output below lists the computed values with the wave-function coefficients and the remaining scans.

## Numbers as computed

```
B = 1.0e-06 hartree; dipole = 1.0 a.u.
polarizability anisotropy = 20.0 a.u.
beta = 3.0; k = 3; eta = 18.0; zeta = 9.0
static field = 1.8000e-05 a.u. = 9.2560e+06 V/m
static field's own part of zeta = 0.00324
light amplitude = 1.3414e-03 a.u. = 6.8978e+08 V/m
k in a static field alone = 158.11
m=0 closed E/B: -19.283314 -5.107802 5.391117
m=0 diagonalized: -19.283314 -5.107802 5.391117
m=1 closed E/B: -11.324555 1.324555
m=1 diagonalized: -11.324555 1.324555
m=2 closed E/B: -3.000000
m=2 diagonalized: -3.000000
lowest m=0 energy = -1.928331e-05 hartree
next m=0 levels E/B: 10.908299 17.427508 26.814291 38.451458
aligned m=3 rotor, eta=0, E/B: 10.908299 17.427508 26.814291 38.451458
largest error in spectral tests = 1.1e-12 B
m=0 state 0: P in powers of 1-x: 1.00000 -0.85834 0.18209
m=0 state 1: P in powers of 1-x: 1.00000 -7.94610 3.37945
m=0 state 2: P in powers of 1-x: 1.00000 -13.19556 21.93846
smallest squared overlap = 1.0000000000
<cos theta>, m=2 ground state = 0.595274
well-series errors, beta=20 and 40: 0.09449 0.02092 B
level scans use beta = 10.0
m=0: closest at k=1.0000000, gap=1.9890e-04 B, at k+0.2: 7.128 B
m=0: closest at k=2.0000000, gap=3.0960e-03 B, at k+0.2: 6.644 B
m=1: closest at k=1.0000000, gap=4.2247e-03 B, at k+0.2: 6.622 B
m=1: closest at k=2.0000012, gap=4.6856e-02 B, at k+0.2: 6.061 B
m=0 and m=2 cross at k = 0.92344; series: 0.92868
m=0, k=1, beta=40 gap = 1.3866e-28 B
m=0 gap/law, beta=10,20,40: 0.75391 0.87614 0.93780 limit 0.99983
m=1, k=1, beta=40 gap = 1.4787e-26 B
m=1 gap/law, beta=10,20,40: 0.56616 0.77323 0.88397 limit 0.99951
```
